# Appendix A. The strength implied by the phase-field length

Each of the two phase-field models of fracture considered here is specified by an elastic modulus $E$, a fracture energy $G_c$ and a length $\ell$ that sets the width over which a crack is spread. No strength appears among these parameters. This appendix derives the largest tensile stress that a bar described by such a model can carry, for a quadratic and for a linear crack density, and shows that choosing $\ell$ amounts to choosing that stress.

## A.1 Premises

The bar occupies $0\le x\le L$ and has a constant cross-section. Energies are taken per unit cross-sectional area, and tension is positive. A prime denotes differentiation with respect to $x$, and a dot the rate of change along the loading history.

**P1. Mechanics.** The stress $\sigma$ is uniaxial, strains are small, loading is quasi-static, and there is no body force. The parameters $E$, $G_c$ and $\ell$ are positive constants, independent of position, temperature and loading rate. The displacement $u(x)$ is prescribed at both ends. With a prescribed uniform thermal strain $\varepsilon_T$, the elastic strain and its mean are

$$
\varepsilon=u'-\varepsilon_T,\qquad 
\bar\varepsilon=\frac{u(L)-u(0)}{L}-\varepsilon_T . \tag{A1}
$$

The load parameter is $\bar\varepsilon$, which is raised monotonically from zero.

**P2. Damage.** A field $d(x)$ takes values between $0$ (intact) and $1$ (broken). Initially $d=0$ everywhere. The ends obey $d'(0)=d'(L)=0$, and the value of $d$ there is left free. As long as $d<1$ throughout the bar, $d'$ is continuous and $d''$ is piecewise continuous.

**P3. Energy.** Damage degrades the stiffness by the factor $(1-d)^2$, and the total energy is

$$
\Pi[u,d]=\int_0^L\left[\tfrac12(1-d)^2E\varepsilon^2+G_c\,\gamma_n(d,d')\right]\mathrm{d}x . \tag{A2}
$$

The crack density has the form

$$
\gamma_n=\frac{1}{c_n}\left(\frac{d^{\,n}}{\ell}+\ell\,d'^2\right), \tag{A3}
$$

with $n=2$ for the quadratic model and $n=1$ for the linear model. The constant $c_n$ is fixed by requiring that one fully developed crack cost the energy $G_c$. Equation (A3) is also the convention that defines $\ell$, and all coefficients below refer to it.

**P4. Evolution.** At each load, $u$ minimises $\Pi$ for the current damage. Damage cannot decrease. No increase of damage may lower $\Pi$ to first order, and damage does not grow at points where its growth would raise $\Pi$ to first order.

## A.2 Normalisation of the crack density

To find $c_n$, place a single crack at $x=0$ in an infinite bar. Its profile has $d(0)=1$, tends to zero on both sides, and may have a kink at the centre. The fully developed crack is the profile that minimises $\int\gamma_n\,\mathrm{d}x$ under these conditions.

Completing the square in (A3) gives

$$
\frac{d^{\,n}}{\ell}+\ell\,d'^2=\left(\frac{d^{\,n/2}}{\sqrt\ell}-\sqrt\ell\,|d'|\right)^2+2\,d^{\,n/2}|d'| . \tag{A4}
$$

The first term on the right is non-negative. On each side of the crack, $d$ passes through every value between $1$ and $0$, so the integral of the second term over that side is at least $2\int_0^1 s^{n/2}\,\mathrm{d}s$. Adding the two sides,

$$
\int_{-\infty}^{\infty}\gamma_n\,\mathrm{d}x\;\ge\;\frac{4}{c_n}\int_0^1 s^{n/2}\,\mathrm{d}s=\frac{8}{(n+2)\,c_n}. \tag{A5}
$$

Equality holds when $d$ falls monotonically away from the centre and the square vanishes, that is, when $\ell|d'|=d^{\,n/2}$. Separating variables and using $d(0)=1$ gives

$$
d(x)=\exp\left(-\frac{|x|}{\ell}\right)\qquad (n=2), \tag{A6}
$$

$$
d(x)=\left(1-\frac{|x|}{2\ell}\right)^2\quad\text{for }|x|\le 2\ell\qquad (n=1), \tag{A7}
$$

with $d=0$ for $|x|>2\ell$ in the second case. The lower bound in (A5) is therefore attained.

For both profiles, $1-d$ behaves as $|x|/\ell$ near the centre. The compliance of any segment containing the crack, which is proportional to $\int(1-d)^{-2}\,\mathrm{d}x$, thus diverges. The segment opens at zero stress and stores no elastic energy, so the whole energy of the cracked bar is $G_c\int\gamma_n\,\mathrm{d}x$. This equals $G_c$ when the right side of (A5) equals one, which gives $c_n=8/(n+2)$. Hence $c_2=2$ and $c_1=8/3$, and the two densities are

$$
\gamma_2=\frac{d^2}{2\ell}+\frac{\ell}{2}\,d'^2,\qquad
\gamma_1=\frac38\left(\frac{d}{\ell}+\ell\,d'^2\right). \tag{A8}
$$

With this normalisation the energy of a crack is $G_c$ in both models, whatever the value of $\ell$.

## A.3 Equilibrium and the damage criterion

Return to the finite bar, with $d<1$ everywhere. Vary $u$ by a function $v(x)$ that vanishes at the ends. The first-order change of (A2) is $\int_0^L(1-d)^2E\varepsilon\,v'\,\mathrm{d}x$. By P4 it vanishes for every such $v$, so the factor multiplying $v'$ is constant:

$$
\sigma=(1-d)^2E\varepsilon,\qquad \sigma'=0 . \tag{A9}
$$

The stress is thus uniform along the bar even when the damage is not.

Next replace $d$ by $d+t\beta(x)$ at fixed $u$. Here $t\ge0$ is small, and $\beta\ge0$ because damage cannot decrease. Differentiating (A2) at $t=0$ gives

$$
\frac{\mathrm{d}\Pi}{\mathrm{d}t}=\int_0^L\left[-(1-d)E\varepsilon^2\beta+\frac{G_c}{c_n}\left(\frac{n\,d^{\,n-1}}{\ell}\,\beta+2\ell\,d'\beta'\right)\right]\mathrm{d}x , \tag{A10}
$$

where $d^{\,n-1}$ stands for $1$ when $n=1$, including at $d=0$. Integrate the last term by parts. The boundary term is proportional to $d'\beta$ and vanishes by P2. The result is $\mathrm{d}\Pi/\mathrm{d}t=\int_0^L f\beta\,\mathrm{d}x$, with

$$
f=\frac{G_c}{c_n}\left(\frac{n\,d^{\,n-1}}{\ell}-2\ell\,d''\right)-(1-d)E\varepsilon^2 . \tag{A11}
$$

The first term is the cost of additional damage, and the second is the elastic energy that it releases. Since $\beta$ is an arbitrary non-negative function, P4 takes the pointwise form

$$
f\ge0,\qquad \dot d\ge0,\qquad f\,\dot d=0 . \tag{A12}
$$

## A.4 The uniform bar

Let $d$ be independent of $x$, which satisfies the end conditions. By (A9) the strain is then uniform too, and $\varepsilon=\bar\varepsilon$. Define a stress scale and a scaled strain,

$$
\sigma_*=\sqrt{\frac{EG_c}{\ell}},\qquad e=\frac{E\bar\varepsilon}{\sigma_*}=\bar\varepsilon\,\sqrt{\frac{E\ell}{G_c}} . \tag{A13}
$$

Equations (A9) and (A11) become

$$
\sigma=\sigma_*(1-d)^2e,\qquad 
f=\frac{G_c}{\ell}\left[\frac{n\,d^{\,n-1}}{c_n}-(1-d)e^2\right]. \tag{A14}
$$

The bar length has dropped out, and $E$, $G_c$ and $\ell$ no longer appear inside the bracket. The peak stress of each model is therefore a pure number times $\sigma_*$.

One argument determines the damage in both models. In each of them, as shown below, the conditions $f\ge0$ and $d\ge0$ amount to $d\ge D(e)$. The function $D$ is continuous and non-decreasing, $D(0)=0$, and $f>0$ whenever $d>D(e)$. Suppose that $d$ exceeded $D$ at some load, and go back to the last load at which the two were equal. In between, $f$ was positive, so by (A12) $d$ stayed constant, while $D$ did not decrease. Then $d$ cannot have come to exceed $D$, which contradicts the supposition. Hence $d=D(e)$ throughout monotonic loading.

### Quadratic model

For $n=2$ the bracket in (A14) is $d-(1-d)e^2$. At $d=0$ it is negative for every non-zero strain, so damage begins as soon as the bar is loaded. The bracket is non-negative for $d\ge e^2/(1+e^2)$, and this bound has the properties required of $D$. Therefore

$$
d=\frac{e^2}{1+e^2},\qquad 1-d=\frac{1}{1+e^2},\qquad 
\sigma=\sigma_*\,\frac{e}{(1+e^2)^2}. \tag{A15}
$$

The slope of the stress–strain curve follows from

$$
\frac{\mathrm{d}\sigma}{\mathrm{d}e}=\sigma_*\,\frac{(1+e^2)-4e^2}{(1+e^2)^3}=\sigma_*\,\frac{1-3e^2}{(1+e^2)^3}. \tag{A16}
$$

It is positive for $e^2<1/3$ and negative for $e^2>1/3$. The maximum lies at $e=1/\sqrt3$, where $d=1/4$ and $(1-d)^2=9/16$. Substitution into (A15) gives $\sigma=9\sigma_*/(16\sqrt3)$. The peak stress and the strain at the peak are thus

$$
\boxed{\;\sigma_2=\frac{3}{16}\sqrt{\frac{3EG_c}{\ell}}\;},\qquad 
\varepsilon_2=\sqrt{\frac{G_c}{3E\ell}} . \tag{A17}
$$

### Linear model

For $n=1$ the bracket in (A14) is $3/8-(1-d)e^2$. The cost of the first increment of damage is now finite, and the intact state satisfies the criterion as long as $e^2\le3/8$. For larger strains the criterion requires $d\ge1-3/(8e^2)$. The bound $D$ is the larger of zero and this expression, and it again has the required properties. The response has two branches:

$$
d=0,\qquad \sigma=\sigma_*e\qquad\left(e^2\le\tfrac38\right), \tag{A18}
$$

$$
d=1-\frac{3}{8e^2},\qquad \sigma=\sigma_*\left(\frac38\right)^2\frac{1}{e^3}\qquad\left(e^2\ge\tfrac38\right). \tag{A19}
$$

The stress rises on the first branch and falls on the second, and the two meet at $e=\sqrt{3/8}$. The peak coincides with the onset of damage:

$$
\boxed{\;\sigma_1=\sqrt{\frac{3EG_c}{8\ell}}\;},\qquad 
\varepsilon_1=\sqrt{\frac{3G_c}{8E\ell}} . \tag{A20}
$$

In decimal form, the ratios $\sigma_2/\sigma_*$ and $\sigma_1/\sigma_*$ are 0.325 and 0.612.

## A.5 The uniform peak is the strength of the bar

Section A.4 assumed uniform damage. To identify its peak with the strength, two further statements are needed: no non-uniform state carries a higher stress, and the uniform state does not become unstable at a lower one.

### No state carries a higher stress

Take any state that satisfies (A9) and (A12), with $d<1$ everywhere. Eliminating the strain from (A11) by $\varepsilon=\sigma/[E(1-d)^2]$ turns $f\ge0$ into

$$
\sigma^2\le\frac{EG_c}{c_n}\,(1-d)^3\left(\frac{n\,d^{\,n-1}}{\ell}-2\ell\,d''\right). \tag{A21}
$$

The left side is the same at all points, so the inequality may be evaluated wherever it is most restrictive or most convenient.

Let $d$ take its smallest value $d_m$ at $x_m$. There $d'=0$, either because $x_m$ is an interior minimum or because of the end conditions. If $d''$ were negative throughout an interval adjoining $x_m$, the damage would fall below $d_m$ in that interval. There are consequently points arbitrarily close to $x_m$ at which $d''\ge0$. At those points, dropping the gradient term cannot reduce the right side of (A21). Letting them approach $x_m$ and using the continuity of $d$ gives

$$
\sigma^2\le\sigma_*^2\,\frac{n}{c_n}\,d_m^{\,n-1}(1-d_m)^3 . \tag{A22}
$$

For $n=2$ the factor multiplying $\sigma_*^2$ is $d_m(1-d_m)^3$. Its derivative is $(1-d_m)^2(1-4d_m)$, so its largest value is $27/256$, at $d_m=1/4$. For $n=1$ the factor is $\tfrac38(1-d_m)^3$, whose largest value is $3/8$, at $d_m=0$. These maxima are $(\sigma_2/\sigma_*)^2$ and $(\sigma_1/\sigma_*)^2$. Hence $\sigma\le\sigma_n$ for every such state, uniform or not, and for every bar length.

### The uniform state is stable below the peak

Call a state stable if, for every non-zero perturbation $\beta\ge0$ at fixed load, the first non-vanishing derivative of the energy with respect to $t$ is positive. The displacement is allowed to readjust to the perturbed damage.

Integrating $\varepsilon=\sigma/[E(1-d)^2]$ along the bar gives $L\bar\varepsilon=\sigma C$, where $C$ is the compliance. The energy at mechanical equilibrium is then a functional of the damage alone:

$$
P[d]=\frac{(L\bar\varepsilon)^2}{2C}+G_c\int_0^L\gamma_n\,\mathrm{d}x,\qquad 
C=\frac1E\int_0^L\frac{\mathrm{d}x}{(1-d)^2}. \tag{A23}
$$

Perturb a uniform $d$ to $d+t\beta$. At $t=0$ the compliance and its first two derivatives with respect to $t$ are

$$
C=\frac{L}{E(1-d)^2},\qquad 
C_t=\frac{2\int\beta\,\mathrm{d}x}{E(1-d)^3},\qquad 
C_{tt}=\frac{6\int\beta^2\,\mathrm{d}x}{E(1-d)^4}, \tag{A24}
$$

with all integrals taken over the bar. The first derivative of the elastic term in (A23) is $-\sigma^2C_t/2$. Adding that of the crack term and comparing with (A11) gives

$$
P_t=f\int\beta\,\mathrm{d}x . \tag{A25}
$$

In the linear model $f>0$ for $\bar\varepsilon<\varepsilon_1$. Every admissible perturbation therefore raises the energy at first order, and the intact bar is stable below its peak.

In the quadratic model $f=0$ along the whole loading path, so the second derivative decides. The elastic term contributes $\sigma^2(C_t^2/C-C_{tt}/2)$, and with the crack term

$$
P_{tt}=\frac{\sigma^2}{E(1-d)^4}\left[\frac4L\left(\int\beta\,\mathrm{d}x\right)^2-3\int\beta^2\,\mathrm{d}x\right]+\frac{G_c}{\ell}\int\left(\beta^2+\ell^2\beta'^2\right)\mathrm{d}x . \tag{A26}
$$

By (A9) the prefactor of the square bracket equals $E\bar\varepsilon^2$. By (A13) and (A15) this is $(G_c/\ell)\,d/(1-d)$. Collecting the terms in $\beta^2$,

$$
P_{tt}=\frac{G_c}{\ell}\left[\frac{1-4d}{1-d}\int\beta^2\,\mathrm{d}x+\frac{4d}{(1-d)L}\left(\int\beta\,\mathrm{d}x\right)^2+\ell^2\int\beta'^2\,\mathrm{d}x\right]. \tag{A27}
$$

For $d<1/4$ the first term is positive and the other two are non-negative. The uniform state is thus stable on the whole rising branch, for any $L$.

In both models, then, every tensile stress below $\sigma_n$ is reached through stable uniform states, and no state exceeds $\sigma_n$. Under premises P1–P4, $\sigma_n$ is the tensile strength of the bar.

## A.6 Consequences

**Dependence on the length.** Both strengths vary as $\ell^{-1/2}$, so dividing $\ell$ by four doubles them. As $\ell\to0$ at fixed $E$ and $G_c$, the strength grows without bound, although the energy of a crack remains $G_c$ by Section A.2. Two calculations that share $E$, $G_c$ and the crack density but differ in $\ell$ describe bars of different strength.

**Dependence on the crack density.** At equal $E$, $G_c$ and $\ell$, division of (A20) by (A17) gives

$$
\frac{\sigma_1}{\sigma_2}=\frac{4\sqrt2}{3},\qquad 
\frac{\varepsilon_1}{\varepsilon_2}=\frac{3}{2\sqrt2}. \tag{A28}
$$

The linear model is stronger by a factor of 1.89, while its peak strain is larger by a factor of 1.06.

**Calibration.** If the bar is to have a prescribed tensile strength $\sigma_t$, the length is no longer free. Setting $\sigma_n=\sigma_t$ in (A17) and (A20) and solving for $\ell$ yields

$$
\ell_2=\frac{27}{256}\,\frac{EG_c}{\sigma_t^2},\qquad 
\ell_1=\frac38\,\frac{EG_c}{\sigma_t^2},\qquad 
\frac{\ell_1}{\ell_2}=\frac{32}{9}. \tag{A29}
$$

Each model thus needs its own length to represent the same modulus, fracture energy and strength.

**Response before the peak.** Calibration does not make the two stress–strain curves coincide. The linear model reaches $\sigma_t$ undamaged, at the strain $\sigma_t/E$. The quadratic model reaches it with the secant modulus $9E/16$, at the strain $16\sigma_t/(9E)$. By (A15), the work done on it per unit volume up to the peak is

$$
\int_0^{\varepsilon_2}\sigma\,\mathrm{d}\bar\varepsilon=\frac{G_c}{\ell}\int_0^{1/\sqrt3}\frac{e\,\mathrm{d}e}{(1+e^2)^2}=\frac{G_c}{8\ell}. \tag{A30}
$$

Of this, $\sigma_2\varepsilon_2/2=3G_c/(32\ell)$ is stored elastically. The remainder, $G_c/(32\ell)$, equals $G_c\gamma_2$ at $d=1/4$. One quarter of the work has therefore gone into distributed damage by the time the peak is reached.

## A.7 Numerical illustration: a cooled bar of epoxy underfill

Consider a model epoxy underfill that obeys P1–P4. Its assumed parameters are a modulus $E$ of 8 GPa, a fracture energy $G_c$ of 100 J/m² and a tensile strength $\sigma_t$ of 100 MPa. All results below belong to this model.

A bar of the underfill, with expansion coefficient $\alpha_u$, is held between rigid supports whose separation follows a substrate with coefficient $\alpha_s$. Starting from a stress-free state, the assembly is cooled by $\Delta T$. Then $\varepsilon_T=-\alpha_u\Delta T$ and $u(L)-u(0)=-\alpha_sL\,\Delta T$, so (A1) gives

$$
\bar\varepsilon=(\alpha_u-\alpha_s)\,\Delta T . \tag{A31}
$$

For an assumed constant mismatch $\alpha_u-\alpha_s$ of 3.0 × 10⁻⁵ per kelvin and a cooling of 150 K, the mean elastic strain is 0.45 %.

First let $\ell$ be chosen without reference to $\sigma_t$. The table lists the strengths from (A17) and (A20), together with the ratio of the imposed strain to the peak strain. A ratio above one means that cooling takes the bar past its peak.

| $\ell$ (µm) | $\sigma_2$ (MPa) | $\sigma_1$ (MPa) | $\bar\varepsilon/\varepsilon_2$ | $\bar\varepsilon/\varepsilon_1$ |
|---|---|---|---|---|
| 5 | 130 | 245 | 0.156 | 0.147 |
| 20 | 65.0 | 122 | 0.312 | 0.294 |
| 80 | 32.5 | 61.2 | 0.624 | 0.588 |
| 320 | 16.2 | 30.6 | 1.25 | 1.18 |

The modulus, fracture energy and load are the same in all four rows, yet the bar stays below its peak in the first three and passes it in the last. Setting $\varepsilon_n=\bar\varepsilon$ locates the change. It occurs at $\ell=G_c/(3E\bar\varepsilon^2)$ in the quadratic model and at $\ell=3G_c/(8E\bar\varepsilon^2)$ in the linear model, that is, at 206 µm and 231 µm.

Now impose the assumed strength. The combination $EG_c/\sigma_t^2$ is 80 µm, and (A29) fixes $\ell_2$ at 8.44 µm and $\ell_1$ at 30 µm. Using the length $\ell_1$ in the quadratic model would lower its strength from 100 MPa to 53.0 MPa.

With its own calibrated length, each model stays below its peak during the cooling. The linear model remains undamaged and, by (A18), carries 36 MPa. The quadratic model, by (A15), acquires a uniform damage of 0.0135 and carries 35.0 MPa. Under further extension both reach the strength of 100 MPa, the linear model at a strain of 1.25 % and the quadratic model at 2.22 %.